# Band bending at the nominal edge of a depletion layer: test program

```python
"""
Result under test: for an n-type depletion layer with Boltzmann electrons, the
exact band bending at the nominal edge W = L*sqrt(2*u_s) tends, for large u_s,
to a pure number u_star times kT/q, whatever the doping.
Symbols: u = band bending/(kT), u_s = its surface value, N = donor density,
L = sqrt(eps*kT/(q^2 N)) = Debye length, F = sqrt(2(u-1+exp(-u))) = field in
units of kT/(q L).  W1 = L*sqrt(2(u_s-1)) is the thermally corrected edge.
Example: tantalum on n-type silicon, rough typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q, k_B, hbar = const.e, const.k, const.hbar
temperature = 300.0
VT = k_B * temperature / q                 # thermal voltage, V
eps_r = 11.7
eps = eps_r * const.epsilon_0
barrier, gap, donor_depth = 0.60, 1.12, 0.045      # eV, rough
Nc, Nv = 3e25, 2e25                        # band densities of states, m^-3, rough
light_mass = 0.19                          # lightest silicon electron mass, rough
richardson_A, mobility = 1.1e6, 0.1        # A/(m^2 K^2), m^2/(V s), rough
breakdown = {1e21: 0.3, 1e22: 0.4, 1e23: 0.6}      # MV/cm, rough, by doping m^-3


def debye(N):
    return np.sqrt(eps * VT / (q * N))


# ---- road 1: first integral and quadrature --------------------------------
def energy(u):
    """Integral of the normalized charge 1-exp(-u) from 0 to u."""
    return u + np.expm1(-u)


def field(u):
    return np.sqrt(2 * energy(u))


def bending_from_quadrature(u_s, edge, energy_law=energy):
    """Bending at depth edge (in Debye lengths) from the separated equation."""
    def depth(u):
        return quad(lambda t: 2 * t / np.sqrt(2 * energy_law(t * t)),
                    np.sqrt(u), np.sqrt(u_s), limit=300,
                    epsabs=1e-11, epsrel=1e-11)[0]
    return brentq(lambda u: depth(u) - edge, 0.01, 1.0, xtol=1e-12)


def limiting_bending(energy_law, offset):
    """Limit constant when energy_law(u) tends to u - offset at large u."""
    deficit = quad(lambda t: 1 - t / np.sqrt(2 * energy_law(offset + t * t / 2)),
                   0, 9, epsabs=1e-12, limit=200)[0]
    def balance(u):
        return quad(lambda v: 1 / np.sqrt(2 * energy_law(v)), u, offset,
                    epsabs=1e-12)[0] - deficit
    return brentq(balance, 0.05, 0.99 * offset, xtol=1e-13), deficit


# ---- road 2: finite differences for the second-order equation in SI units --
def boltzmann_charge(u):
    return -np.expm1(-u), np.exp(-u)       # charge/(qN) and its slope


def newton_poisson(u_s, N, edge, steps, charge):
    h = edge / steps
    L = debye(N)
    nodes = steps + int(np.ceil(25 * L / h))
    x = h * np.arange(nodes + 1)
    psi = u_s * VT * np.clip(1 - x / (L * np.sqrt(2 * u_s)), 0, None) ** 2
    psi[-1] = 0.0
    source = h * h * q * N / eps
    for _ in range(80):
        rho, slope = charge(psi[1:-1] / VT)
        residual = psi[:-2] - 2 * psi[1:-1] + psi[2:] - source * rho
        bands = np.ones((3, nodes - 1))
        bands[1] = -2 - source * slope / VT
        change = solve_banded((1, 1), bands, -residual)
        psi[1:-1] += change
        if np.max(np.abs(change)) < 1e-7 * VT:
            break
    else:
        raise AssertionError("Newton iteration did not converge")
    edge_field = (psi[steps - 1] - psi[steps + 1]) / (2 * h)
    return np.array([psi[steps] / VT, edge_field * L / VT])


def bending_from_poisson(u_s, N, edge, charge=boltzmann_charge):
    """Richardson-extrapolated bending and field at depth edge (metres)."""
    steps = int(np.ceil(edge / (0.02 * debye(N))))
    coarse = newton_poisson(u_s, N, edge, steps, charge)
    fine = newton_poisson(u_s, N, edge, 2 * steps, charge)
    return (4 * fine - coarse) / 3


# ---- the constant and its tests -------------------------------------------
u_star, deficit = limiting_bending(energy, 1.0)
F_star = field(u_star)


def asymptotic(u_s):
    return u_star - F_star / np.sqrt(2 * u_s) - np.expm1(-u_star) / (-4 * u_s) * -1


def two_term(u_s):
    return u_star - F_star / np.sqrt(2 * u_s) + (1 - np.exp(-u_star)) / (4 * u_s)


# The same limit, value and field, must appear for very different dopings.
for N in (1e21, 1e23):
    value, slope = bending_from_poisson(20.0, N, debye(N) * np.sqrt(38.0))
    assert abs(value - u_star) < 1e-6
    assert abs(slope - F_star) < 1e-5

# The remainder after two corrections must fall as u_s^(-3/2): 8-fold for 4-fold.
N_test = 1e22
remainders = []
for u_s in (40.0, 160.0):
    exact = bending_from_poisson(u_s, N_test, debye(N_test) * np.sqrt(2 * u_s))[0]
    remainders.append(exact - two_term(u_s))
remainder_ratio = remainders[0] / remainders[1]
assert 7.2 < remainder_ratio < 8.4

# At the corrected edge the excess must be positive and exponentially bounded.
excess_rows = []
for u_s in (4.0, 6.0, 8.0):
    value = bending_from_poisson(u_s, N_test, debye(N_test) * np.sqrt(2 * (u_s - 1)))[0]
    bound = field(value) * np.exp(-u_s) / (2 * np.sqrt(2) * (u_s - 1) ** 1.5)
    assert 0 < value - u_star < bound
    excess_rows.append((u_s, value - u_star, bound))


# ---- charge laws beyond the model -----------------------------------------
orders = np.arange(1, 7)
signs = (-1.0) ** (orders + 1)


def fermi_laws(N):
    """Fermi-Dirac electrons by the fugacity series, valid for N << Nc."""
    z = brentq(lambda y: np.sum(signs * y ** orders / orders ** 1.5) - N / Nc,
               0, 0.5, xtol=1e-16)
    weight = signs * z ** orders * Nc / N
    def charge(u):
        powers = np.exp(-np.outer(orders, u))
        return (1 - (weight / orders ** 1.5) @ powers,
                (weight / orders ** 0.5) @ powers)
    def law(u):
        return u + np.sum(weight / orders ** 2.5 * np.expm1(-orders * u))
    return charge, law, np.sum(weight / orders ** 2.5)


def ionization_laws(N):
    """Donors of finite depth and spin degeneracy 2; b = neutral/ionized in bulk."""
    strength = 2 * N / Nc * np.exp(donor_depth / VT)
    b = (np.sqrt(1 + 4 * strength) - 1) / 2
    def charge(u):
        e = np.exp(-u)
        return (1 / (1 + b * e) - e / (1 + b),
                b * e / (1 + b * e) ** 2 + e / (1 + b))
    def law(u):
        return u + np.log((1 + b * np.exp(-u)) / (1 + b)) + np.expm1(-u) / (1 + b)
    return charge, law, np.log(1 + b) + 1 / (1 + b)


for make_laws in (fermi_laws, ionization_laws):
    charge, law, offset = make_laws(1e23)
    predicted = limiting_bending(law, offset)[0]
    solved = bending_from_poisson(20.0, 1e23,
                                  debye(1e23) * np.sqrt(2 * (20 - offset)), charge)[0]
    assert abs(predicted - solved) < 1e-6

# Equilibrium holes: a strongly inverted surface must spoil the limit.
hole_ratio = Nc * Nv * np.exp(-gap / VT) / N_test ** 2


def energy_with_holes(u):
    return u + hole_ratio * np.expm1(u) + (1 + hole_ratio) * np.expm1(-u)


u_inverted = 35.0
no_holes = bending_from_quadrature(u_inverted, np.sqrt(2 * u_inverted))
with_holes = bending_from_quadrature(u_inverted, np.sqrt(2 * u_inverted),
                                     energy_with_holes)
assert with_holes < 0.8 * no_holes

# ---- output ----------------------------------------------------------------
print(f"T = {temperature:.0f} K, kT/q = {1e3*VT:.3f} mV, eps_r = {eps_r}")
print(f"rough barrier {barrier:.2f} eV, gap {gap:.2f} eV, donor depth {1e3*donor_depth:.0f} meV")
print(f"rough Nc = {Nc/1e6:.1e}, Nv = {Nv/1e6:.1e} cm^-3")
print(f"rough light mass {light_mass} m_e, mobility {1e4*mobility:.0f} cm2/Vs")
print(f"rough Richardson constant {richardson_A/1e4:.0f} A/(cm2 K2)")
print(f"regular integral above u=1: {deficit:.6f} (dimensionless)")
print(f"u_star = {u_star:.6f} (dimensionless)")
print(f"F_star = {F_star:.6f} (field in kT/(qL))")
print(f"electron density at edge / N = {np.exp(-u_star):.5f}")
for T in (250.0, 300.0, 400.0):
    print(f"limiting bending at {T:.0f} K = {1e3*u_star*k_B*T/q:.3f} mV")
print("Approach at W (u in kT): u_s, exact, two-correction formula")
for u_s in (10.0, 40.0, 160.0, 640.0):
    exact = bending_from_quadrature(u_s, np.sqrt(2 * u_s))
    print(f"  {u_s:.0f}  {exact:.6f}  {two_term(u_s):.6f}")
print(f"remainder ratio, u_s 40 to 160: {remainder_ratio:.3f}")
print("At W1 (in kT): u_s, excess over u_star, bound")
for u_s, excess, bound in excess_rows:
    print(f"  {u_s:.0f}  {excess:.3e}  {bound:.3e}")

print("Contact: N cm^-3, bias V, u_s, W nm, u(W), bending mV, peak MV/cm, peak/breakdown")
largest_difference = 0.0
cases = {}
for N in (1e21, 1e22, 1e23):
    L = debye(N)
    for bias in (0.0, 5.0):
        u_s = (barrier + bias) / VT - np.log(Nc / N)
        W = L * np.sqrt(2 * u_s)
        value = bending_from_quadrature(u_s, W / L)
        check = bending_from_poisson(u_s, N, W)[0]
        largest_difference = max(largest_difference, abs(value - check))
        peak = field(u_s) * VT / L
        cases[N, bias] = (W, value, peak)
        print(f"  {N/1e6:.0e} {bias:.0f} {u_s:.2f} {1e9*W:.1f} {value:.4f} "
              f"{1e3*value*VT:.2f} {peak/1e8:.4f} {peak/1e8/breakdown[N]:.2f}")
assert largest_difference < 1e-6
print(f"largest quadrature-Poisson difference {largest_difference:.1e} kT")

bjerrum = q / (4 * np.pi * eps * VT)       # length where Coulomb energy is kT
print(f"Coulomb length (energy = kT) {1e9*bjerrum:.2f} nm")
for N in (1e21, 1e22, 1e23):
    L = debye(N)
    shifts = []
    for make_laws in (fermi_laws, ionization_laws):
        _, law, offset = make_laws(N)
        shifts.append(limiting_bending(law, offset)[0] - u_star)
    # Random independent donors, each with a linearly screened potential.
    variance = quad(lambda r: 4 * np.pi * N * L * bjerrum ** 2 * np.exp(-2 * r),
                    0, 40)[0]
    scatter = np.sqrt(variance)
    holes = Nv * np.exp(-(gap - barrier) / VT) / N
    image = q / (16 * np.pi * eps * cases[N, 0.0][0]) / VT
    lowering = np.sqrt(q * cases[N, 5.0][2] / (4 * np.pi * eps))
    current = richardson_A * temperature ** 2 * np.exp(-(barrier - lowering) / VT)
    fermi_drop = current * L / (q * mobility * N * np.exp(-cases[N, 5.0][1])) / VT
    tunnel = hbar / 2 * np.sqrt(N / (light_mass * const.m_e * eps)) / VT
    print(f"Neglected at N = {N/1e6:.0e} cm^-3, L = {1e9*L:.2f} nm, N L^3 = {N*L**3:.2f}:")
    print(f"  u_star shift: Fermi {shifts[0]:+.1e}, ionization {shifts[1]:+.1e} kT")
    print(f"  donor scatter rms {scatter:.3f} kT, image at W (0 V) {image:.1e} kT")
    print(f"  surface holes/N {holes:.1e}, quasi-Fermi drop over L (5 V) {fermi_drop:.1e} kT")
    print(f"  tunnelling energy E00/kT {tunnel:.3f}, barrier lowering (5 V) {1e3*lowering:.1f} mV")
print(f"Inversion case, N = {N_test/1e6:.0e} cm^-3, u_s = {u_inverted:.0f}:")
print(f"  u(W) without holes {no_holes:.4f}, with equilibrium holes {with_holes:.4f} kT")
print("all good")
```

Output:

```
T = 300 K, kT/q = 25.852 mV, eps_r = 11.7
rough barrier 0.60 eV, gap 1.12 eV, donor depth 45 meV
rough Nc = 3.0e+19, Nv = 2.0e+19 cm^-3
rough light mass 0.19 m_e, mobility 1000 cm2/Vs
rough Richardson constant 110 A/(cm2 K2)
regular integral above u=1: 0.578304 (dimensionless)
u_star = 0.599435 (dimensionless)
F_star = 0.545081 (field in kT/(qL))
electron density at edge / N = 0.54912
limiting bending at 250 K = 12.914 mV
limiting bending at 300 K = 15.497 mV
limiting bending at 400 K = 20.662 mV
Approach at W (u in kT): u_s, exact, two-correction formula
  10  0.485623  0.488823
  40  0.540891  0.541311
  160  0.569614  0.569668
  640  0.584369  0.584376
remainder ratio, u_s 40 to 160: 7.746
At W1 (in kT): u_s, excess over u_star, bound
  4  4.794e-04  6.798e-04
  6  3.384e-05  4.273e-05
  8  2.926e-06  3.491e-06
Contact: N cm^-3, bias V, u_s, W nm, u(W), bending mV, peak MV/cm, peak/breakdown
  1e+15 0 12.90 656.7 0.4987 12.89 0.0098 0.03
  1e+15 5 206.31 2626.2 0.5731 14.82 0.0405 0.14
  1e+16 0 15.20 225.4 0.5063 13.09 0.0337 0.08
  1e+16 5 208.61 835.1 0.5733 14.82 0.1288 0.32
  1e+17 0 17.51 76.5 0.5123 13.25 0.1149 0.19
  1e+17 5 210.91 265.5 0.5734 14.82 0.4097 0.68
largest quadrature-Poisson difference 1.6e-11 kT
Coulomb length (energy = kT) 4.76 nm
Neglected at N = 1e+15 cm^-3, L = 129.29 nm, N L^3 = 2.16:
  u_star shift: Fermi +4.4e-06, ionization +5.4e-08 kT
  donor scatter rms 0.136 kT, image at W (0 V) 1.8e-03 kT
  surface holes/N 3.7e-05, quasi-Fermi drop over L (5 V) 1.1e-05 kT
  tunnelling energy E00/kT 0.015, barrier lowering (5 V) 22.3 mV
Neglected at N = 1e+16 cm^-3, L = 40.88 nm, N L^3 = 0.68:
  u_star shift: Fermi +4.4e-05, ionization +5.3e-06 kT
  donor scatter rms 0.241 kT, image at W (0 V) 5.3e-03 kT
  surface holes/N 3.7e-06, quasi-Fermi drop over L (5 V) 6.7e-07 kT
  tunnelling energy E00/kT 0.048, barrier lowering (5 V) 39.8 mV
Neglected at N = 1e+17 cm^-3, L = 12.93 nm, N L^3 = 0.22:
  u_star shift: Fermi +4.4e-04, ionization +4.8e-04 kT
  donor scatter rms 0.429 kT, image at W (0 V) 1.6e-02 kT
  surface holes/N 3.7e-07, quasi-Fermi drop over L (5 V) 7.1e-08 kT
  tunnelling energy E00/kT 0.152, barrier lowering (5 V) 71.0 mV
Inversion case, N = 1e+16 cm^-3, u_s = 35:
  u(W) without holes 0.5370, with equilibrium holes 0.3893 kT
all good
```
